Matching a thermoelectric leg to its load and its heat exchangers

A thermoelectric leg in a hot duct touches neither the hot gas nor the coolant. Heat must first cross a hot exchanger and, after the leg, a cold one. A short leg has little electrical resistance, but it conducts heat so well that most of the temperature difference is lost in the exchangers. A long leg keeps the temperature difference but has a high electrical resistance. The current matters too, because it carries Peltier heat and so lowers the temperature difference that drives it. Which leg length and which load together give the most power?

**The model**

The reservoirs are at T + ΔT/2 and T − ΔT/2, with ΔT ≪ T. The hot and cold exchangers have fixed thermal resistances Θ_h and Θ_c, with sum Θ. The leg has length L, cross-section A, electrical resistivity ρ, thermal conductivity κ at zero current, and Seebeck coefficient of magnitude S. Its electrical resistance at uniform temperature and its open-circuit thermal conductance are

R = ρL/A,  K = κA/L.

Let x run from the hot end to the cold end, and take a p-type leg, in which the current density J is positive along x. For an n-type leg both the current and the Seebeck coefficient change sign, and the results below are unchanged. With temperature τ(x), heat flux q and electrochemical field E, the local laws are

q = −κ dτ/dx + SτJ,
E = S dτ/dx + ρJ,
dq/dx = JE.

Both J and E are of first order in ΔT, so the change of q along the leg is of second order. To leading order q is uniform, and τ in the Peltier term SτJ may be replaced by T. Let δ be the temperature drop across the leg. Integrating the first law over L and multiplying by A/L gives the heat flow

Q = Kδ + STI.  (1)

The output voltage is minus the integral of E:

V = Sδ − RI.  (2)

The two exchangers carry the same Q to this order, so their temperature drops add:

ΔT − δ = ΘQ.  (3)

The output power VI is of second order in ΔT. This is consistent with a uniform Q: the power is the small difference between the heat entering and the heat leaving, and it is found here from the first-order voltage and current.

Three dimensionless numbers are needed:

z = ZT = S²T/(KR),  m = R_L/R,  r = 1/(KΘ).

Here R_L is the load resistance, and r is the open-circuit thermal resistance of the leg divided by the external one. Since KR = ρκ, z does not depend on L or A. The leg geometry is therefore free at fixed z, and it enters through r. The claim is that for fixed ΔT, T, Θ and z > 0, the power has one maximum, at

m = r = M, where M = √(1 + z).

**First derivation: the leg as an electrical source**

Fix the leg and ask what the load sees. Substituting (1) into (3) gives

ΔT − δ = ΘKδ + ΘSTI,

δ = (ΔT − ΘSTI)/(1 + KΘ).

The current lowers δ through the Peltier heat. Inserting this in (2) gives

V = SΔT/(1 + KΘ) − [R + S²TΘ/(1 + KΘ)] I.

This is a linear source with open-circuit voltage V₀ and source resistance R_s. With KΘ = 1/r,

V₀ = SΔT r/(1 + r).

The second term in R_s is S²TΘ/(1 + KΘ) = (S²T/K)/(1 + r) = Rz/(1 + r), so

R_s = R[1 + z/(1 + r)].

The extra resistance exists because the external thermal resistance lets the Peltier heat change δ. The power delivered to the load is

P = V₀²R_L/(R_s + R_L)² = V₀²/(R_L + 2R_s + R_s²/R_L).

The sum R_L + R_s²/R_L is at least 2R_s, with equality at R_L = R_s. For a given leg the best load is therefore

m = 1 + z/(1 + r),  (4)

and the power is then V₀²/(4R_s). Equation (4) answers a narrower question, in which the leg cannot be changed. If the leg's thermal resistance far exceeds the external one, r → ∞ and m → 1, the ordinary matching to R. If it is far smaller, r → 0 and m → 1 + z. The value M belongs to neither limit.

Now let the geometry vary, readjusting the load by (4) each time. The definitions give S²/R = zK/T = z/(TΘr), so

V₀²/(4R_s) = (S²ΔT²/4R) · r²/[(1 + r)(1 + r + z)]

= (zΔT²/4TΘ) · r/[(1 + r)(1 + r + z)].

One factor r has cancelled because a longer leg has a larger R. Expanding the denominator and dividing by r,

(1 + r)(1 + r + z)/r = r + (2 + z) + (1 + z)/r.

The product of the first and last terms is fixed at 1 + z, so their sum is smallest when they are equal, at r = √(1 + z) = M. Since z = M² − 1 = (M − 1)(M + 1), equation (4) then gives

m = 1 + (M − 1)(M + 1)/(1 + M) = M.

Each of the two steps has a single maximum, so the joint maximum is unique and global. At r = M the expanded denominator equals 2M + 1 + M² = (1 + M)², and

P_max = (ΔT²/4TΘ) · (M² − 1)/(1 + M)²

= (ΔT²/4TΘ) · (M − 1)/(M + 1).  (5)

The same source formula gives the power away from the optimum. There R_s + R_L = R[(1 + r)(1 + m) + z]/(1 + r), and hence

P = (zΔT²/TΘ) · rm/[(1 + r)(1 + m) + z]².  (6)

This expression is unchanged when r and m are exchanged, which is why the two optimal ratios coincide.

**Second derivation: the leg as a heat engine**

Power is also heat flow times efficiency. Take δ and m as the free variables instead of r and m. The current is I = Sδ/[R(1 + m)], so the Peltier heat is

STI = S²Tδ/[R(1 + m)] = Kδz/(1 + m).

Equation (1) becomes

Q = Kδ(1 + m + z)/(1 + m).  (7)

The power is

P = I²mR = S²δ²m/[R(1 + m)²] = zKδ²m/[T(1 + m)²].

Dividing by Q removes K:

P/Q = (δ/T) F(m),  F(m) = zm/[(1 + m)(1 + m + z)].

To leading order δ/T is the Carnot efficiency for the leg's own end temperatures, and F is the fraction of it that the leg achieves. Equation (3) fixes the heat flow as Q = (ΔT − δ)/Θ, so

P = F(m) · δ(ΔT − δ)/(TΘ).  (8)

The two factors can be maximized separately, provided δ and m can be set independently. They can: at any m, equations (3) and (7) give

δ/(ΔT − δ) = r(1 + m)/(1 + m + z),

and a suitable leg length gives the right side any positive value.

The thermal factor is δ(ΔT − δ) = ΔT²/4 − (δ − ΔT/2)², which is largest at δ = ΔT/2. The engine factor is

F(m) = z/[m + 2 + z + (1 + z)/m],

which is largest when m = (1 + z)/m, that is at m = M, where F = (M − 1)/(M + 1). Their product reproduces (5).

The leg length follows from the condition on δ. With δ = ΔT/2 the relation above requires r(1 + M) = 1 + M + z. Since 1 + z = M², the right side is M² + M = M(1 + M), and so r = M.

This route shows what is being matched. In operation the thermal resistance of the leg is δ/Q, which at the optimum equals Θ. The Peltier heat makes it smaller than the open-circuit resistance 1/K by the factor M, so the open-circuit value must exceed Θ by that factor. The load ratio M is the one that maximizes the efficiency of the leg at given δ. It also gives maximum power here because a change of load can be accompanied by a change of length that restores δ.

The efficiency at maximum power is

η = (ΔT/2T)(M − 1)/(M + 1).

For small z, (M − 1)/(M + 1) ≈ z/4 and P_max ≈ zΔT²/(16TΘ). For z → ∞, P_max tends to ΔT²/(4TΘ) and η to half the Carnot value ΔT/T.

**What each derivation assumes**

Both use leading order in ΔT/T, and both need z fixed while the geometry varies. The last condition matters. If K could be lowered while S, R and R_L stayed fixed, the current

I = SΔT/[(1 + KΘ)(R + R_L) + S²TΘ]

would grow steadily, and there would be no optimum K. The thermal match is a compromise forced by KR = ρκ.

The electrical derivation relies on linearity of the whole chain, exchangers included. In return, its first half holds for a leg that cannot be altered. The second derivation cannot separate its factors in that case, since a fixed leg ties δ to m.

The thermal derivation needs an adjustable leg, but its engine factor does not depend on how the exchangers behave. Suppose the total external temperature drop u = ΔT − δ drives a heat flow Q = cuⁿ, with c and n constant. Then P = F(m)δQ/T, and the best load ratio is still M. Maximizing δ(ΔT − δ)ⁿ gives

(ΔT − δ)ⁿ − nδ(ΔT − δ)ⁿ⁻¹ = 0,

so δ = ΔT/(1 + n) and u = nδ. If the external resistance is defined at the operating point as Θ = u/Q, the leg's operating resistance is δ/Q = Θ/n. The open-circuit resistance is M times larger, so r = M/n. The load condition survives a nonlinear exchanger of this kind; the thermal condition r = M requires n = 1.

**A leg of doped indium oxide**

Take an n-type In2O3 ceramic leg near T = 1000 K with rough typical values: S = 150 µV/K, conductivity 300 S/cm (ρ = 3.333 × 10⁻⁵ Ω m) and κ = 2.5 W/(m K). The leg section is 9 mm² in a cell of 16 mm². Exchanger coefficients of 500 and 1000 W/(m² K) on the cell area give Θ = 125.0 + 62.5 = 187.5 K/W. The reservoirs differ by 40 K. A p-type partner of equal quality is assumed to complete the circuit, and all values are per leg. Then

z = (1.5 × 10⁻⁴)² × 1000/(3.333 × 10⁻⁵ × 2.5) = 0.270,  M = 1.127.

The thermal condition L/(κA) = MΘ gives

L = 1.127 × 2.5 × 9 × 10⁻⁶ × 187.5 m = 4.75 mm.

The leg resistance is R = ρL/A = 17.6 mΩ, and the load is MR = 19.8 mΩ. With δ = 20 K,

I = 1.5 × 10⁻⁴ × 20/(0.0176 + 0.0198) A = 80 mA,

P = I²R_L = 127 µW, or 0.80 mW per cm² of cell.

The heat flow is 40/(2 × 187.5) W = 107 mW, and the efficiency is 0.12 %, against a Carnot value of 4 %.

At this z, M is close to 1, so matching to 1 instead of M costs little. By (6), the naive choice r = m = 1 yields the fraction 4(1 + M)²/(4 + z)² of the maximum, which is 0.9925 here. At z = 3 the fraction is 0.735, and the distinction between 1 and M becomes costly.

**Finite temperature difference**

The local laws were also solved numerically without the small-ΔT approximation, and the power was maximized over length and current. As a simple model of varying properties, S and ρ were taken proportional to temperature and κ inversely proportional to it. The laws for S and ρ are those of a strongly degenerate conductor. At 150 µV/K a single parabolic band with acoustic scattering is only weakly degenerate, with S varying roughly as T^0.7 and ρ as T^1.3, so the sizes of the corrections below belong to the model rather than to In2O3. The ratios r and m quoted here use the properties at 1000 K. At ΔT = 4 K the optimum lies at r = 1.128 and m = 1.126, close to M. At 40 K it lies at 1.136 and 1.122, with 0.9943 of the power in (5).

Most of that power loss comes from unequal exchangers. The hot one has the larger resistance, so the middle of the leg lies below T by (Θ_h − Θ_c)Q/2 = 3.3 K, or 0.33 %. In this property model z varies as the cube of temperature and falls by 1.0 %. Because d ln[(M − 1)/(M + 1)] = d ln z/M, the engine factor falls by 0.89 %. The factor 1/T in (5) returns 0.33 %, leaving a loss of about 0.55 %.

**Comparison with a real generator**

The cold reservoir at 980 K is unrealistic, since a practical generator rejects heat at a much lower temperature. With ΔT = 400 K about the same mean, the varying-property model gives 12.0 mW, 5.8 % below (5), with r = 1.225 and m = 1.076. This shift again comes almost wholly from the unequal exchangers: equal ones of the same total resistance give 0.2 % below (5), and exchanged ones 5.7 % above. With the weakly degenerate exponents the loss is 3.3 % instead of 5.8 %. The cold side in this case is still 800 K. For reservoirs at 1200 K and 350 K, with properties referred to the mean temperature, the same model gives r = 1.42, m = 0.93 and 16 % less power than (5), against M = 1.06, so at such differences the rule is only a first estimate. A hot-side coefficient of 500 W/(m² K) is also high for plain gas flow and implies a finned surface. With 100 W/(m² K) on the same area, Θ would rise to 687.5 K/W and the power in (5) would fall to 0.27 of its value. The material inputs pass one basic check: a Wiedemann–Franz estimate with the metallic Lorenz number attributes 29 % of κ to electrons, so the electronic part does not exceed the whole. The metallic value is an upper estimate here; the weakly degenerate band model gives a Lorenz number near 1.7 × 10⁻⁸ W Ω/K² and a share of about 21 %.

Other losses were sized at ΔT = 40 K, with length and load optimized afresh. In this list r and m refer to the total K and R, losses included.

- **Contacts.** An assumed 10⁻⁴ Ω cm² at each end reduces the power to 0.906 of the ideal value and lengthens the best leg to 5.6 mm. The contact resistance does not scale with length, so z depends on geometry and the ratios separate: r = 1.33, m = 1.10.
- **Fibre insulation.** With an assumed 0.1 W/(m K) in the gap beside the leg, the power is 0.973 of ideal. This leak scales as 1/L, like K, so the rule holds with an effective z of 0.262, and both ratios are 1.123. A fibre conductivity of 0.2 W/(m K) would leave 0.948 of the power.
- **Open gap.** Radiation between black faces, an upper estimate for the radiative exchange across the gap, leaves 0.771 of the power. Heat conduction by gas in the gap would add a further, smaller loss.
- **Metal return lead.** If a metal lead replaces the p-type partner, the power falls to 0.451 of ideal when the lead's own Seebeck coefficient is neglected. A lead coefficient of 10 µV/K would change this to about 0.51 or 0.40, depending on its sign. This is the largest loss of the four.

In the open-gap case the output shows m = 1.127, the original M, but r = 0.69. The reason is that a length-independent conductance K_b beside the leg can be counted with the exchangers. It changes the thermal source to ΔT/(1 + K_bΘ) behind Θ/(1 + K_bΘ), and the leg alone still obeys both conditions. The black-face coefficient of 226.8 W/(m² K) on 7 mm² gives K_bΘ = 0.298. The best length is then 4.75/1.298 = 3.66 mm, and the power, which varies as ΔT²/Θ, falls by the factor 1/1.298 = 0.771. Both agree with the numerical optimum. The low r arises from counting the leak as part of the leg.

For the metal lead, neglect its Seebeck coefficient and let its conductance K_w and resistance R_w obey K_wR_w = ℒT, with ℒ the Lorenz number. The product that replaces KR is

(K + K_w)(R + R_w) = KR + ℒT + KR_w + K_wR ≥ [√(KR) + √(ℒT)]².

The best lead section gives equality. With ℒT = 2.44 × 10⁻⁵ and KR = ρκ = 8.33 × 10⁻⁵ W Ω/K, z falls from 0.270 to 0.114. The lead scales with the leg, so the rule holds again, with r = m = 1.055. For this leg, the choice of partner matters far more than the difference between matching to 1 and matching to M. The full set of values is in the numerical output below.

Computed values

```
Mean temperature: 1000 K; reservoir difference: 40 K
Seebeck magnitude: 150 uV/K
Conductivity: 300 S/cm; resistivity: 3.333 mohm cm
Thermal conductivity: 2.50 W/(m K)
Leg area: 9 mm2; cell area: 16 mm2
Exchanger coefficients hot, cold: 500, 1000 W/(m2 K)
External resistance hot, cold: 125.0, 62.5 K/W
External resistance total: 187.5 K/W
ZT: 0.2700; M = sqrt(1+ZT): 1.1269
Best leg length: 4.754 mm
Open-circuit leg thermal resistance: 211.3 K/W
Leg resistance: 17.61 mohm; load: 19.84 mohm
Effective source resistance: 19.84 mohm
Temperature drop on leg: 20.0 K; current: 80.10 mA
Load voltage: 1.590 mV
Heat flow: 106.67 mW; maximum power: 127.32 uW
Power per cell area: 0.7958 mW/cm2
Efficiency: 0.1194 %; Carnot dT/T: 4.00 %
Power at r=m=1 over maximum, example: 0.9925
Power at r=m=1 over maximum, ZT=3: 0.7347
Power gain if K is halved at fixed S, R, load: 1.651 times
Continuum optimum (ratios use properties at mean temperature):
  4 K, varying properties: r=1.1278, m=1.1264, P=1.273 uW, P/formula=0.9994
  40 K, constant properties: r=1.1261, m=1.1265, P=127.347 uW, P/formula=1.0002
  40 K, varying properties: r=1.1358, m=1.1220, P=126.593 uW, P/formula=0.9943
  400 K, constant properties: r=1.1186, m=1.1229, P=12755.847 uW, P/formula=1.0018
  400 K, varying properties: r=1.2253, m=1.0763, P=11995.435 uW, P/formula=0.9421
Relative power shift, 16 to 32 steps, 400 K: 5.9e-10
Contact resistivity: 1.0e-04 ohm cm2 per contact
Fibre conductivity: 0.10 W/(m K)
Radiative coefficient, black faces: 226.8 W/(m2 K)
Neglected effects, re-optimized (r, m use total K and R):
  contacts: P/ideal=0.9063, length=5.61 mm, r=1.3298, m=1.1047, ZT_eff=0.2439
  fibre in gap: P/ideal=0.9731, length=4.89 mm, r=1.1233, m=1.1233, ZT_eff=0.2619
  open gap, radiation: P/ideal=0.7706, length=3.66 mm, r=0.6900, m=1.1269, ZT_eff=0.2145
  metal return lead: P/ideal=0.4507, length=6.86 mm, r=1.0553, m=1.0553, ZT_eff=0.1136
Lorenz number (metal limit): 2.443e-8 W ohm/K2
Electronic share of thermal conductivity: 0.293
```
